**True and spurious minima of an excited-state CASSCF objective**

The program studies $L=\mu(\omega-E)^2+(1-\mu)|g|^2$, where $E$ is the CASSCF energy, $g$ its gradient, $H$ its Hessian, $\omega$ the target energy and $\mu$ the energy weight. The model is a three-site Hubbard chain with two electrons and a CAS(2,2) state described by two angles, which keep it symmetric under reflection of the chain. Solutions and minima are meant within this symmetry. The program asserts the derivative formulas against finite differences, and the loss of the minimum at the target when $\mu$ crosses its threshold. It also asserts that descent above the threshold ends at points with $g\ne0$ and $Hg=\kappa g$, where $\kappa=\mu(\omega-E)/(1-\mu)$. Two solutions merge at central-site energy $2.4904\,t$, and the gradient of the ghost left behind follows the predicted linear law within 3% at a distance of $0.01\,t$. At central-site energy $3\,t$, 32 of 144 BFGS starts end at this ghost, with $|g|=0.462\,t$. BFGS restarts with an energy term reach a true solution for four of the six weights tried, and one of these four is not the solution nearest to $\omega$. The outcomes at weights 0.5, 0.7 and 0.9 are set by the BFGS step lengths: continuous descent returns to the ghost at 0.5 and 0.7, and reaches the solution nearest to $\omega$ at 0.9.

## Verification by program

```python
"""
Excited-state CASSCF by minimizing L = mu*(omega-E)^2 + (1-mu)*|g|^2.
Result under test: grad L = 2[(1-mu)H - mu(omega-E)]g, so a stationary point
of L has g = 0 (true) or H g = kappa g, kappa = mu(omega-E)/(1-mu) (spurious).
True points are minima of L unless an eigenvalue of H lies between 0 and kappa.
When two true points annihilate at a fold, a minimum of |g|^2 with g != 0 stays.
Model: 3-site Hubbard chain, 2 electrons, hopping 1 (energy unit t), repulsion U,
central-site energy eps. State: cos(phi)|gg> + sin(phi)|uu>, with
g = cos(a)(1+3)/sqrt2 + sin(a)(2) and u = (1-3)/sqrt2. x = (a, phi).
E = energy, g = its gradient, H = its Hessian in x.
"""
import numpy as np
from scipy.optimize import minimize, root, brentq

U = 8.0
OUT = np.array([1.0, 0.0, 1.0]) / np.sqrt(2)
MID = np.array([0.0, 1.0, 0.0])
ODD = np.array([1.0, 0.0, -1.0]) / np.sqrt(2)
norm = np.linalg.norm


def apply_h(psi, eps):
    """Two-electron Hamiltonian acting on the spatial amplitude psi[i, j]."""
    h = np.array([[0, -1, 0], [-1, eps, -1], [0, -1, 0]], float)
    return h @ psi + psi @ h + U * np.diag(np.diag(psi))


def state(x):
    even = np.cos(x[0]) * OUT + np.sin(x[0]) * MID
    return np.cos(x[1]) * np.outer(even, even) + np.sin(x[1]) * np.outer(ODD, ODD)


def energy(x, eps):
    psi = state(x)
    return np.sum(psi * apply_h(psi, eps))


def pieces(a, eps):
    """Energy of gg minus energy of uu, coupling K, and their a-derivatives."""
    s, c, s2, c2 = np.sin(a), np.cos(a), np.sin(2*a), np.cos(2*a)
    r2 = np.sqrt(2)
    d = 2*eps*s*s - 2*r2*s2 + U*(c**4/2 + s**4 - 0.5)
    d1 = 2*eps*s2 - 4*r2*c2 + U*s2*(2*s*s - c*c)
    d2 = 4*eps*c2 + 8*r2*s2 + U*(2*c2*(2*s*s - c*c) + 3*s2*s2)
    return d, d1, d2, U*c*c/2, -U*s2/2, -U*c2


def gradient(x, eps):
    d, d1, d2, k, k1, k2 = pieces(x[0], eps)
    s2, c2 = np.sin(2*x[1]), np.cos(2*x[1])
    return np.array([np.cos(x[1])**2*d1 + s2*k1, -s2*d + 2*c2*k])


def hessian(x, eps):
    d, d1, d2, k, k1, k2 = pieces(x[0], eps)
    s2, c2 = np.sin(2*x[1]), np.cos(2*x[1])
    cross = -s2*d1 + 2*c2*k1
    return np.array([[np.cos(x[1])**2*d2 + s2*k2, cross],
                     [cross, -2*c2*d - 4*s2*k]])


def objective(x, eps, mu, omega):
    g = gradient(x, eps)
    return mu*(omega - energy(x, eps))**2 + (1 - mu)*(g @ g)


def objective_gradient(x, eps, mu, omega):
    g = gradient(x, eps)
    return 2*((1-mu)*hessian(x, eps) @ g - mu*(omega - energy(x, eps))*g)


def difference(f, x, step=1e-5):
    """Central-difference derivative of f; last axis is the coordinate."""
    x = np.asarray(x, float)
    return np.stack([(np.asarray(f(x + step*e)) - np.asarray(f(x - step*e)))
                     / (2*step) for e in np.eye(len(x))], axis=-1)


def descend(x, eps, mu=0.0, omega=0.0):
    """Minimize L by BFGS, then polish the same point by solving grad L = 0."""
    args = (eps, mu, omega)
    low = minimize(objective, x, args=args, jac=objective_gradient,
                   method="BFGS", options={"gtol": 1e-8}).x
    fine = root(objective_gradient, low, args=args, tol=1e-13).x
    better = norm(objective_gradient(fine, *args)) < norm(objective_gradient(low, *args))
    return fine if better and norm(fine - low) < 1e-3 else low


def branch_angle(a, eps, upper):
    d, _, _, k, _, _ = pieces(a, eps)
    return 0.5*np.arctan2(k, d/2) + (0.0 if upper else np.pi/2)


def solutions(eps, upper):
    """All true points on one CI branch, from sign changes of its slope."""
    def slope(a):
        return gradient((a, branch_angle(a, eps, upper)), eps)[0]
    grid = (np.arange(722) + 0.37)*np.pi/721
    val = [slope(a) for a in grid]
    found = [brentq(slope, grid[i], grid[i+1], xtol=1e-14)
             for i in range(721) if val[i]*val[i+1] < 0]
    return [np.array([a, branch_angle(a, eps, upper)]) for a in found]


# Derivatives of E and L against differences of the defining expressions.
rng = np.random.default_rng(4)
for _ in range(5):
    x = rng.uniform(0, np.pi, 2)
    e0, mu0, om0 = 2.3, 0.35, 6.0
    g, H = gradient(x, e0), hessian(x, e0)
    assert np.allclose(g, difference(lambda y: energy(y, e0), x), atol=1e-6)
    assert np.allclose(H, difference(lambda y: gradient(y, e0), x), atol=1e-6)
    numeric = difference(lambda y: objective(y, e0, mu0, om0), x)
    assert np.allclose(objective_gradient(x, e0, mu0, om0), numeric, atol=1e-4)
    s = 1e-5
    Tg = (hessian(x + s*g, e0) - hessian(x - s*g, e0))/(2*s)
    formula = 2*((1-mu0)*(H @ H + Tg) - mu0*(om0-energy(x, e0))*H
                 + mu0*np.outer(g, g))
    numeric = difference(lambda y: objective_gradient(y, e0, mu0, om0), x)
    assert np.allclose(formula, numeric, rtol=1e-5, atol=1e-3)
    # Parity: odd orbital rotations and the odd configuration have no gradient.
    even = np.cos(x[0])*OUT + np.sin(x[0])*MID
    virtual = -np.sin(x[0])*OUT + np.cos(x[0])*MID
    for orb in (even, virtual):
        change = np.outer(orb, ODD) + np.outer(ODD, orb)
        assert abs(np.sum(change*apply_h(state(x), e0))) < 1e-12

# True solutions at eps = 2 and full CI in the even singlet sector.
eps_a = 2.0
upper, lower = solutions(eps_a, True), solutions(eps_a, False)
print(f"Repulsion U = {U:.1f} t; first central-site energy eps = {eps_a:.1f} t")
print("True solutions: branch, a (deg), phi (deg), E (t), Hessian eigenvalues (t)")
for name, group in (("lower", lower), ("upper", upper)):
    for x in group:
        w = np.linalg.eigvalsh(hessian(x, eps_a))
        print(f"  {name} {np.degrees(x[0]):8.3f} {np.degrees(x[1]):8.3f} "
              f"{energy(x, eps_a):9.5f} {w[0]:9.4f} {w[1]:9.4f}")
        assert norm(gradient(x, eps_a)) < 1e-8
basis = [np.outer(OUT, OUT), (np.outer(OUT, MID)+np.outer(MID, OUT))/np.sqrt(2),
         np.outer(MID, MID), np.outer(ODD, ODD)]
fci = np.linalg.eigvalsh([[np.sum(p*apply_h(q, eps_a)) for q in basis] for p in basis])
print("Full CI, even singlets (t): " + " ".join(f"{e:.5f}" for e in fci))
assert min(energy(x, eps_a) for x in lower) >= fci[0] - 1e-10
assert len(upper) == 4
for x in upper:
    curv = difference(lambda y: objective_gradient(y, eps_a, 0, 0), x)
    assert np.linalg.eigvalsh((curv + curv.T)/2)[0] > 0
    assert norm(descend(x + [0.003, -0.002], eps_a) - x) < 1e-6

# An overlarge energy weight turns the target into a non-minimum of L.
target = min(upper, key=lambda x: energy(x, eps_a))
e_target = energy(target, eps_a)
w, v = np.linalg.eigh(hessian(target, eps_a))
assert w[0] < 0 < w[1]
delta = 1.0
omega = e_target + delta
mu_c = w[1]/(w[1] + delta)
for factor in (0.9, 1.1):
    m = factor*w[1]/delta
    curv = difference(lambda y: objective_gradient(y, eps_a, m/(1+m), omega), target)
    assert (np.linalg.eigvalsh((curv + curv.T)/2)[0] > 0) == (factor < 1)
print(f"Target E = {e_target:.5f} t; omega - E = {delta:.1f} t; mu_c = {mu_c:.5f}")
window = [x for x in upper + lower
          if 1e-7 < energy(x, eps_a) - e_target < 2*delta]
assert not window
m = 1.5*w[1]/delta
mu = m/(1+m)
print(f"Impostors at mu = {mu:.5f}: a, phi (deg), E, |g|, omega-E, kappa (t)")
for sign in (1, -1):
    start = target + sign*0.01*v[:, 1]
    assert objective(start, eps_a, mu, omega) < mu*delta**2
    y = descend(start, eps_a, mu, omega)
    g = gradient(y, eps_a)
    gap = omega - energy(y, eps_a)
    assert objective(y, eps_a, mu, omega) < mu*delta**2 and abs(gap) < delta
    assert norm(g) > 1e-2
    assert norm(hessian(y, eps_a) @ g - m*gap*g) < 1e-4*norm(g)
    print(f"  {np.degrees(y[0]):.3f} {np.degrees(y[1]):.3f} {energy(y, eps_a):.5f} "
          f"{norm(g):.5f} {gap:.5f} {m*gap:.5f}")
    back = descend(y, eps_a)
    print(f"    then BFGS at mu = 0: E = {energy(back, eps_a):.5f} t, "
          f"|g| = {norm(gradient(back, eps_a)):.1e} t")

# Fold where the last two upper-branch solutions annihilate.
guess = np.append((upper[-1] + upper[-2])/2, 2.5)
fold = root(lambda z: np.append(gradient(z[:2], z[2]),
                                np.linalg.det(hessian(z[:2], z[2]))), guess, tol=1e-12).x
xf, eps_c = fold[:2], fold[2]
assert norm(gradient(xf, eps_c)) < 1e-8 and 2 < eps_c < 3
assert len(solutions(eps_c - 0.02, True)) == 4
assert len(solutions(eps_c + 0.02, True)) == 2
wf, vf = np.linalg.eigh(hessian(xf, eps_c))
null = vf[:, np.argmin(abs(wf))]
rate = abs(null @ (gradient(xf, eps_c + 0.5) - gradient(xf, eps_c - 0.5)))
print(f"Fold: eps_c = {eps_c:.6f} t, a = {np.degrees(xf[0]):.3f} deg, "
      f"phi = {np.degrees(xf[1]):.3f} deg, E = {energy(xf, eps_c):.5f} t")
print(f"Predicted ghost |g|/(eps-eps_c) = {rate:.5f}")
for shift in (0.01, 0.02, 0.04):
    y = descend(xf, eps_c + shift)
    ratio = norm(gradient(y, eps_c + shift))/shift
    print(f"  eps-eps_c = {shift:.2f} t: computed ratio = {ratio:.5f}")
    if shift == 0.01:
        assert abs(ratio/rate - 1) < 0.03  # first-order law, finite shift

# The ghost at eps = 3 and its properties.
eps_b = 3.0
ghost = descend(xf, eps_b)


def check_spurious(y):
    """Return |g| and the third derivative of E along g at a |g|^2 minimum."""
    g = gradient(y, eps_b)
    n, s = g/norm(g), 0.01
    third = (energy(y+2*s*n, eps_b) - 2*energy(y+s*n, eps_b)
             + 2*energy(y-s*n, eps_b) - energy(y-2*s*n, eps_b))/(2*s**3)
    curv = difference(lambda z: objective_gradient(z, eps_b, 0, 0), y)
    assert norm(hessian(y, eps_b) @ g) < 1e-6
    assert np.linalg.eigvalsh((curv + curv.T)/2)[0] > 0 and third > 0
    return norm(g), third


size, third = check_spurious(ghost)
assert size > 0.1
wg = np.linalg.eigvalsh(hessian(ghost, eps_b))
print(f"Ghost at eps = {eps_b:.1f} t: a = {np.degrees(ghost[0]):.3f} deg, "
      f"phi = {np.degrees(ghost[1]):.3f} deg")
print(f"  E = {energy(ghost, eps_b):.5f} t, |g| = {size:.5f} t, "
      f"third derivative along g = {third:.3f} t")
print(f"  Hessian eigenvalues (t): {wg[0]:.5f} {abs(wg[1]):.1e} (second: magnitude)")
weight = np.diag([0.5, 1.0])  # orbital coordinate stretched by sqrt(2)
scaled = minimize(lambda y: gradient(y, eps_b) @ weight @ gradient(y, eps_b), ghost,
                  jac=lambda y: 2*hessian(y, eps_b) @ weight @ gradient(y, eps_b),
                  method="BFGS", options={"gtol": 1e-8}).x
assert norm(scaled - ghost) > 1e-5 and norm(gradient(scaled, eps_b)) > 0.1
print(f"  Orbital coordinate stretched by sqrt(2): ghost a = "
      f"{np.degrees(scaled[0]):.3f} deg, E = {energy(scaled, eps_b):.5f} t")

# Starts over the whole torus, with mu = 0.
true_b = solutions(eps_b, True) + solutions(eps_b, False)
true_e = np.array([energy(x, eps_b) for x in true_b])
print("Reflection-symmetric true energies at eps = 3 (t): " + " ".join(f"{e:.5f}" for e in sorted(true_e)))
n_side, spurious = 12, []
n_true = 0
for i in range(n_side):
    for j in range(n_side):
        y = descend(np.array([i+0.41, j+0.23])*np.pi/n_side, eps_b)
        if norm(gradient(y, eps_b)) < 1e-3:
            n_true += 1
            assert min(abs(true_e - energy(y, eps_b))) < 1e-4
            continue
        key = np.array([energy(y, eps_b), norm(gradient(y, eps_b))])
        for item in spurious:
            if norm(item[0] - key) < 1e-4:
                item[1] += 1
                break
        else:
            check_spurious(y)
            spurious.append([key, 1])
print(f"Starts: {n_side**2}; ended at g = 0: {n_true}; "
      f"distinct spurious minima: {len(spurious)}")
for key, count in spurious[:6]:
    print(f"  spurious E = {key[0]:.5f} t, |g| = {key[1]:.5f} t, starts = {count}")

# Restarts from the ghost with an energy term, each relaxed at mu = 0.
omega_b = 5.6
print(f"BFGS restarts from the ghost, omega = {omega_b:.1f} t: mu; E, |g| (t) "
      "before and after relaxing at mu = 0")
for mu in (0.1, 0.3, 0.5, 0.7, 0.8, 0.9):
    push = difference(lambda y: objective(y, eps_b, mu, omega_b), ghost)
    expected = -2*mu*(omega_b - energy(ghost, eps_b))*gradient(ghost, eps_b)
    assert np.allclose(push, expected, atol=1e-4) and norm(push) > 1e-2
    mid = descend(ghost, eps_b, mu, omega_b)
    end = descend(mid, eps_b)
    assert norm(hessian(end, eps_b) @ gradient(end, eps_b)) < 1e-5
    print(f"  {mu:.1f}: {energy(mid, eps_b):.5f} {norm(gradient(mid, eps_b)):.5f}"
          f" -> {energy(end, eps_b):.5f} {norm(gradient(end, eps_b)):.5f}")

print("PASS")
```

Running it gives:

```
Repulsion U = 8.0 t; first central-site energy eps = 2.0 t
True solutions: branch, a (deg), phi (deg), E (t), Hessian eigenvalues (t)
  lower   23.197  144.699  -0.77266   10.3530   22.7663
  lower   90.000   90.000   4.00000   -0.0000   16.0000
  upper   49.719   53.744   5.22628   -9.8405   15.0080
  upper   98.110    0.543  12.39752  -38.8557  -16.5702
  upper  148.562   34.151   8.29252  -15.1413    6.9203
  upper  163.678   40.055   8.38197  -17.0597   -6.0955
Full CI, even singlets (t): -0.86063 2.17111 8.28109 12.40843
Target E = 5.22628 t; omega - E = 1.0 t; mu_c = 0.93753
Impostors at mu = 0.95747: a, phi (deg), E, |g|, omega-E, kappa (t)
  27.846 60.671 6.03806 3.48843 0.18823 4.23732
    then BFGS at mu = 0: E = 4.00000 t, |g| = 1.0e-07 t
  58.601 50.930 5.43591 2.68383 0.79038 17.79288
    then BFGS at mu = 0: E = 5.22628 t, |g| = 1.5e-15 t
Fold: eps_c = 2.490398 t, a = 157.258 deg, phi = 37.459 deg, E = 8.44039 t
Predicted ghost |g|/(eps-eps_c) = 0.94121
  eps-eps_c = 0.01 t: computed ratio = 0.94055
  eps-eps_c = 0.02 t: computed ratio = 0.93988
  eps-eps_c = 0.04 t: computed ratio = 0.93854
Ghost at eps = 3.0 t: a = 158.671 deg, phi = 38.211 deg
  E = 8.52341 t, |g| = 0.46190 t, third derivative along g = 44.289 t
  Hessian eigenvalues (t): -16.95104 4.9e-15 (second: magnitude)
  Orbital coordinate stretched by sqrt(2): ghost a = 158.755 deg, E = 8.52347 t
Reflection-symmetric true energies at eps = 3 (t): -0.60018 4.00000 5.62812 14.36131
Starts: 144; ended at g = 0: 112; distinct spurious minima: 1
  spurious E = 8.52341 t, |g| = 0.46190 t, starts = 32
BFGS restarts from the ghost, omega = 5.6 t: mu; E, |g| (t) before and after relaxing at mu = 0
  0.1: 8.51999 0.46310 -> 8.52341 0.46190
  0.3: 8.50978 0.48026 -> 8.52341 0.46190
  0.5: 5.62812 0.00000 -> 5.62812 0.00000
  0.7: 5.62812 0.00000 -> 5.62812 0.00000
  0.8: 5.62812 0.00000 -> 5.62812 0.00000
  0.9: 4.00000 0.00000 -> 4.00000 0.00000
PASS
```
